# Matching a finite tight-binding chain to leads of different hopping: verification in Python

```python
"""
Result under test: a chain of N sites (hopping t) between two semi-infinite
leads (hopping T), joined by contact bonds c = sqrt(t*T), transmits perfectly
at the band centre E = 0 for every N. Away from the centre
    P(E) = 1 / (1 + F sin^2(N k)),   E = -2 t cos k,
    F = 4 E^2 (T-t)^2 / ((4t^2-E^2)(4T^2-E^2)).
Symbols: E energy, k / q wave number in chain / lead, P transmission
probability. All site energies are zero; hopping matrix elements are -t, -T, -c.
The reference side solves the Schroedinger equation site by site.
"""
import numpy as np
from scipy.linalg import eigh_tridiagonal


def scatter(E, t, T, c, N):
    """Reflection and transmission probabilities from wave matching.
    Unknowns: reflected amplitude, N chain amplitudes, transmitted amplitude."""
    z = np.exp(1j * np.arccos(-E / (2 * T)))
    diagonal = np.full(N + 2, E, dtype=complex)
    diagonal[0] += T * z
    diagonal[-1] += T * z
    bonds = np.array([c] + [t] * (N - 1) + [c])
    A = np.diag(diagonal) + np.diag(bonds, 1) + np.diag(bonds, -1)
    b = np.zeros(N + 2, dtype=complex)
    b[0] = -(E + T / z)
    b[1] = -c
    amp = np.linalg.solve(A, b)
    return abs(amp[0])**2, abs(amp[-1])**2


def ripple_formula(E, t, T, N):
    k = np.arccos(-E / (2 * t))
    F = 4 * E**2 * (T - t)**2 / ((4 * t**2 - E**2) * (4 * T**2 - E**2))
    return 1 / (1 + F * np.sin(N * k)**2)


def envelope(E, t, T):
    return (4*t**2 - E**2) * (4*T**2 - E**2) / (4*t*T - E**2)**2


def junction_reflectance(E, t, T, c):
    """Wave in a semi-infinite chain hitting one lead: direct matching."""
    w = np.exp(1j * np.arccos(-E / (2 * t)))
    z = np.exp(1j * np.arccos(-E / (2 * T)))
    A = np.array([[E + t * w, c], [c, E + T * z]])
    b = np.array([-(E + t / w), -c])
    return abs(np.linalg.solve(A, b)[0])**2


def packet_transmission(t, T, c, N, sigma, lead=500):
    """Evolve a band-centre packet on a finite lattice; return the probability
    in the right lead and the spectral average of the scattering result."""
    bonds = -np.array([T]*(lead-1) + [c] + [t]*(N-1) + [c] + [T]*(lead-1))
    energies, modes = eigh_tridiagonal(np.zeros(2 * lead + N), bonds)
    j = np.arange(2 * lead + N)
    start = lead // 2
    psi = np.exp(-(j - start)**2 / (4 * sigma**2) + 0.5j * np.pi * j)
    psi /= np.linalg.norm(psi)
    time = lead / (2 * T)
    psi = modes @ (np.exp(-1j * energies * time) * (modes.T @ psi))
    moved = np.sum(abs(psi[lead + N:])**2)
    dq = np.linspace(-8, 8, 321) / (2 * sigma)
    weight = np.exp(-2 * sigma**2 * dq**2)
    probs = [scatter(-2*T*np.cos(np.pi/2 + d), t, T, c, N)[1] for d in dq]
    return moved, np.sum(weight * np.array(probs)) / np.sum(weight)


rng = np.random.default_rng(5)

# Perfect centre transmission for many lengths, with t below and above T
for t_, T_ in [(0.5, 1.0), (0.13, 1.0), (1.7, 0.6)]:
    for N in range(1, 61):
        refl, trans = scatter(0.0, t_, T_, np.sqrt(t_ * T_), N)
        assert refl < 1e-20 and abs(trans - 1) < 1e-10

# Centre transmission for arbitrary equal contacts: even and odd lengths differ
for _ in range(60):
    t_, T_, c_ = rng.uniform(0.3, 1.5, 3)
    N = int(rng.integers(1, 20))
    x = c_**2 / (t_ * T_)
    expected = 1.0 if N % 2 else 4 * x**2 / (1 + x**2)**2
    assert abs(scatter(0.0, t_, T_, c_, N)[1] - expected) < 1e-9

# Off-centre ripple and single-junction reflectance at random parameters
for _ in range(200):
    t_, T_ = rng.uniform(0.3, 1.5, 2)
    N = int(rng.integers(1, 25))
    E = rng.uniform(-0.95, 0.95) * 2 * min(t_, T_)
    c_ = np.sqrt(t_ * T_)
    refl, trans = scatter(E, t_, T_, c_, N)
    assert abs(refl + trans - 1) < 1e-9
    assert abs(trans - ripple_formula(E, t_, T_, N)) < 1e-9
    k, q = np.arccos(-E / (2 * t_)), np.arccos(-E / (2 * T_))
    R = junction_reflectance(E, t_, T_, c_)
    assert abs(R - np.sin((k - q)/2)**2 / np.sin((k + q)/2)**2) < 1e-9
    two_mirrors = 1 / (1 + 4 * R / (1 - R)**2 * np.sin(N * k)**2)
    assert abs(trans - two_mirrors) < 1e-8

# Worked example, energies in units of the lead hopping
T, t = 1.0, 0.5
c = np.sqrt(t * T)

# Envelope: never undercut, and approached as the length is varied
by_length = np.array([scatter(0.6, t, T, c, N)[1] for N in range(1, 161)])
assert by_length.min() > envelope(0.6, t, T) - 1e-10
assert by_length.min() < envelope(0.6, t, T) + 2e-3

# Energies of perfect transmission, and their number from a scan of the band
grid = np.linspace(-0.995, 0.995, 1991)
scan = {}
for N in (5, 6):
    for m in range(1, N):
        E = 2 * t * np.cos(m * np.pi / N)
        assert scatter(E, t, T, c, N)[0] < 1e-20
    scan[N] = np.array([scatter(E, t, T, c, N)[0] for E in grid])
    assert np.max(abs(scan[N] - scan[N][::-1])) < 1e-9
    r = scan[N]
    minima = np.sum((r[1:-1] < r[:-2]) & (r[1:-1] < r[2:]))
    predicted = {round(float(np.cos(m*np.pi/N)), 9) + 0.0
                 for m in range(1, N)} | {0.0}
    assert minima == len(predicted)

# Leading loss near the centre (the next order is below 0.5 percent here)
E_small = 0.01
loss5 = scatter(E_small, t, T, c, 5)[0]
loss6 = scatter(E_small, t, T, c, 6)[0]
law5 = E_small**2 * (T - t)**2 / (4 * t**2 * T**2)
law6 = 6**2 * E_small**4 * (T - t)**2 / (16 * t**4 * T**2)
assert abs(loss5 / law5 - 1) < 5e-3
assert abs(loss6 / law6 - 1) < 5e-3

# Chain band edge
edge = scatter(2 * t, t, T, c, 6)[1]
assert abs(edge - 1 / (1 + 36 * (T - t) / (T + t))) < 1e-9

# Time evolution against the stationary scattering result
sigma = 40
packet_matched, mean_matched = packet_transmission(t, T, c, 6, sigma)
packet_plain, mean_plain = packet_transmission(t, T, T, 6, sigma)
assert abs(packet_matched - mean_matched) < 1e-5
assert abs(packet_plain - mean_plain) < 1e-5

print("Energies and hoppings in units of T; P is dimensionless")
print(f"T = {T:.1f}, t = {t:.1f}, matched contact c = {c:.4f}")
print("P at E=0:  N  c=sqrt(tT)  c=t     c=T")
for N in range(1, 7):
    p = [scatter(0.0, t, T, cc, N)[1] for cc in (c, t, T)]
    print(f"           {N}  {p[0]:.6f}    {p[1]:.4f}  {p[2]:.4f}")
print(f"P at E=0, N=6, contact 10% too large: "
      f"{scatter(0.0, t, T, 1.1 * c, 6)[1]:.4f}")
peaks = [2 * t * np.cos(m * np.pi / 6) for m in (1, 2)]
print(f"N=6 perfect energies: 0, +-{peaks[1]:.4f}, +-{peaks[0]:.4f}")
for low, high in ((0.0, peaks[1]), (peaks[1], peaks[0])):
    inside = np.where((grid > low) & (grid < high))[0]
    i = inside[np.argmax(scan[6][inside])]
    print(f"N=6 dip between them: E = {grid[i]:.3f}, P = {1-scan[6][i]:.4f}")
print(f"1-P at E={E_small}: N=5 {loss5:.3e}, N=6 {loss6:.3e}")
print(f"leading laws there: N=5 {law5:.3e}, N=6 {law6:.3e}")
print(f"P at chain band edge E={2*t:.1f}, N=6: {edge:.4f}")
print(f"Packet, N=6, width sigma = {sigma} sites, fraction transmitted:")
print(f"  c=sqrt(tT): {packet_matched:.6f} (scattering {mean_matched:.6f})")
print(f"  c=T:        {packet_plain:.6f} (scattering {mean_plain:.6f})")
print("Plot of P from 0.3 to 1.0: 5, 6 = length, X = both, . = envelope")
print("E     P(N=5) P(N=6) envel.")
for E in np.arange(32) * 0.03:
    p5, p6 = (scatter(E, t, T, c, N)[1] for N in (5, 6))
    env = envelope(E, t, T)
    col = [int(round((p - 0.3) / 0.02)) for p in (env, p5, p6)]
    row = [" "] * 36
    row[col[0]] = "."
    row[col[1]] = "5"
    row[col[2]] = "X" if col[1] == col[2] else "6"
    print(f"{E:.2f}  {p5:.4f} {p6:.4f} {env:.4f} |{''.join(row)}|")
print("all assertions hold")
```

Output:

```
Energies and hoppings in units of T; P is dimensionless
T = 1.0, t = 0.5, matched contact c = 0.7071
P at E=0:  N  c=sqrt(tT)  c=t     c=T
           1  1.000000    1.0000  1.0000
           2  1.000000    0.6400  0.6400
           3  1.000000    1.0000  1.0000
           4  1.000000    0.6400  0.6400
           5  1.000000    1.0000  1.0000
           6  1.000000    0.6400  0.6400
P at E=0, N=6, contact 10% too large: 0.9645
N=6 perfect energies: 0, +-0.5000, +-0.8660
N=6 dip between them: E = 0.337, P = 0.9750
N=6 dip between them: E = 0.747, P = 0.7553
1-P at E=0.01: N=5 2.494e-05, N=6 8.991e-08
leading laws there: N=5 2.500e-05, N=6 9.000e-08
P at chain band edge E=1.0, N=6: 0.0769
Packet, N=6, width sigma = 40 sites, fraction transmitted:
  c=sqrt(tT): 0.999990 (scattering 0.999990)
  c=T:        0.643428 (scattering 0.643428)
Plot of P from 0.3 to 1.0: 5, 6 = length, X = both, . = envelope
E     P(N=5) P(N=6) envel.
0.00  1.0000 1.0000 1.0000 |                                   X|
0.03  0.9998 1.0000 0.9998 |                                   X|
0.06  0.9992 0.9999 0.9991 |                                   X|
0.09  0.9983 0.9995 0.9980 |                                   X|
0.12  0.9975 0.9984 0.9963 |                                   X|
0.15  0.9969 0.9964 0.9942 |                                   X|
0.18  0.9968 0.9934 0.9916 |                                   X|
0.21  0.9972 0.9895 0.9885 |                                  65|
0.24  0.9981 0.9849 0.9847 |                                  65|
0.27  0.9992 0.9805 0.9804 |                                  65|
0.30  0.9999 0.9769 0.9753 |                                  65|
0.33  0.9996 0.9751 0.9695 |                                 .65|
0.36  0.9973 0.9758 0.9630 |                                 .65|
0.39  0.9919 0.9793 0.9555 |                                 .65|
0.42  0.9826 0.9854 0.9470 |                                . X |
0.45  0.9691 0.9926 0.9373 |                                .5 6|
0.48  0.9513 0.9985 0.9264 |                               . 5 6|
0.51  0.9302 0.9995 0.9141 |                               .5  6|
0.54  0.9075 0.9915 0.9001 |                              5    6|
0.57  0.8854 0.9710 0.8842 |                             5    6 |
0.60  0.8668 0.9371 0.8662 |                            5   6   |
0.63  0.8547 0.8925 0.8456 |                           .5 6     |
0.66  0.8522 0.8434 0.8220 |                          .65       |
0.69  0.8625 0.7983 0.7950 |                         6  5       |
0.72  0.8879 0.7660 0.7638 |                       6     5      |
0.75  0.9282 0.7555 0.7278 |                     . 6       5    |
0.78  0.9750 0.7765 0.6858 |                   .    6         5 |
0.81  1.0000 0.8391 0.6367 |                 .         6       5|
0.84  0.9494 0.9404 0.5789 |              .                 X   |
0.87  0.7849 0.9978 0.5102 |           .            5          6|
0.90  0.5548 0.8079 0.4280 |      .      5           6          |
0.93  0.3508 0.4505 0.3287 | . 5    6                           |
all assertions hold
```
